\section*{Condensation temperature of a square-lattice adsorbate: mean field against the exact value}

\section*{Problem}

Adatoms occupy the sites of an infinite square lattice. Each site $i$ holds $n_i=0$ or $1$ adatom, and the energy is
\begin{equation}
E=-w\sum_{\langle ij\rangle}n_in_j ,\qquad w>0,
\end{equation}
with each nearest-neighbour pair counted once. The layer is in equilibrium at temperature $T$ and chemical potential $\mu$, measured from the energy of an isolated adatom. The coverage is $\theta=\langle n_i\rangle$. Below a temperature $T_c$ a dilute adatom gas can coexist with dense islands.

\begin{enumerate}
\item Find the condensation temperature in the mean-field approximation.
\item Find the exact $T_c$, taken as the temperature at which the free energy of a straight island edge along a lattice axis vanishes.
\item Identify what mean field leaves out, and test the explanation with an approximation that restores part of it.
\item Compare the two descriptions far below $T_c$.
\item Evaluate the results for copper adatoms on Cu(001), with the rough values $w=0.30$ eV and site spacing $0.256$ nm. Decide what they mean for a copper seed layer annealed at 600 K.
\end{enumerate}

\section*{Solution}

\subsection*{1. Spin variables and mean field}

Put $n_i=(1+s_i)/2$ with $s_i=\pm1$. A bond contributes $-(w/4)(1+s_i+s_j+s_is_j)$, and each site belongs to four bonds. Apart from a constant,
\begin{equation}
E-\mu\sum_i n_i=-\frac w4\sum_{\langle ij\rangle}s_is_j-\Big(w+\frac\mu2\Big)\sum_i s_i .
\end{equation}
This is an Ising model with coupling $K=w/(4k_BT)$. The field vanishes at $\mu=-2w$, where empty and filled sites play equivalent roles. Two phases related by this symmetry coexist on that line.

Mean field replaces $\langle n_in_j\rangle$ by $\theta^2$. With two bonds per site, the free energy per site is
\begin{equation}
f=-2w\theta^2+k_BT[\theta\ln\theta+(1-\theta)\ln(1-\theta)],
\end{equation}
and its curvature is
\begin{equation}
f''=-4w+\frac{k_BT}{\theta(1-\theta)} .
\end{equation}
The last term is smallest at $\theta=1/2$, where it equals $4k_BT$. Hence $f$ is convex, and the layer uniform, when $k_BT\ge w$. Below that temperature a range of coverages around one half is unstable:
\begin{equation}
k_BT_{\rm MF}=w .
\end{equation}
Setting $f'=\mu=-2w$ gives the coexisting coverages,
\begin{equation}
\ln\frac{\theta}{1-\theta}=\frac{4w}{k_BT}\Big(\theta-\frac12\Big). \label{binodal}
\end{equation}

There is a system for which this temperature is correct. Let all pairs among $N$ sites attract with strength $4w/N$, so that a full layer has the same energy per site. On the symmetric line of this system, $\mu=-2w(1-1/N)$, the logarithmic weight of $n$ adatoms is $\ln\binom Nn+(2n^2/N-2n)w/k_BT$. For large $N$ its curvature at $n=N/2$ is $-4/N+4w/(Nk_BT)$, which changes sign at $k_BT=w$. Direct counting with $N=20\,000$ gives $1.00005\,w$, which is $(1+1/N)\,w$ to this accuracy (printed below as 1.0001). Mean field thus describes an attraction spread thinly over many partners, whereas here each adatom has at most four.

\subsection*{2. The exact temperature}

\paragraph{Transfer matrix.} Take a strip of even width $M$, closed into a ring, and set $\mu=-2w$. Let $X_j,Y_j,Z_j$ be Pauli matrices, with $Z_j$ having eigenvalue $s_j$. The weight $e^{Kss'}$ of a bond between successive rows is the matrix
\begin{equation}
e^K+e^{-K}X=A\,e^{K^*X}.
\end{equation}
Comparing coefficients gives $A\cosh K^*=e^K$ and $A\sinh K^*=e^{-K}$, so
\begin{equation}
\tanh K^*=e^{-2K},\qquad A^2=2\sinh2K .
\end{equation}
The product of the two coefficient equations also gives $\sinh2K^*=2/A^2$, hence $\sinh2K\,\sinh2K^*=1$. Adding a row multiplies the partition function by
\begin{equation}
V=(2\sinh2K)^{M/2}U_1U_2,\quad
U_1=e^{K^*\sum_jX_j},\quad U_2=e^{K\sum_jZ_jZ_{j+1}} .
\end{equation}
$V$ has the same eigenvalues as the symmetric matrix in which $U_2^{1/2}$ stands on both sides of $U_1$.

\paragraph{Fermion form.} Define
\begin{equation}
a_j=\Big(\prod_{k<j}X_k\Big)Z_j,\qquad b_j=\Big(\prod_{k<j}X_k\Big)Y_j .
\end{equation}
These operators square to one and anticommute with each other. From $ZY=-iX$ and $YX=-iZ$,
\begin{equation}
X_j=ia_jb_j,\qquad Z_jZ_{j+1}=ib_ja_{j+1}\quad(j<M).
\end{equation}
For the closing bond let $P=\prod_jX_j$, which exchanges filled and empty sites and commutes with $V$. Since $b_M=PX_MY_M=iPZ_M$, we have $Z_MZ_1=-iP\,b_Ma_1$. Among states with a given $P=\pm1$, the symbol $P$ in this bond can be replaced by that number. The general form then holds with $a_{M+1}=-Pa_1$, and only eigenvectors with the chosen value of $P$ are kept. Wave numbers are odd multiples of $\pi/M$ for $P=+1$ and even multiples for $P=-1$.

\paragraph{Levels.} For $S=iab$ one has $S^2=1$, $Sa=-ib$, $Sb=ia$, and $S$ anticommutes with $a$ and $b$. Therefore
\begin{align}
e^{\phi S}a\,e^{-\phi S}&=e^{2\phi S}a=a\cosh2\phi-ib\sinh2\phi,\\
e^{\phi S}b\,e^{-\phi S}&=b\cosh2\phi+ia\sinh2\phi .
\end{align}
Write $c,s$ for $\cosh2K,\sinh2K$ and $c_*,s_*$ for the same functions of $K^*$. With $a_q=\sum_je^{-iqj}a_j$ and likewise $b_q$, conjugation by $U_1$ and $U_2$ acts on the column $(a_q,b_q)$ through
\begin{equation}
M_1=\begin{pmatrix}c_*&-is_*\\ is_*&c_*\end{pmatrix},\qquad
M_2=\begin{pmatrix}c&ise^{-iq}\\-ise^{iq}&c\end{pmatrix}.
\end{equation}
In $M_2$ the phases arise because $b_j$ is paired with $a_{j+1}$. Conjugation by $U_1U_2$ gives $M_2M_1$, whose determinant is 1 and whose trace is $2cc_*-ss_*(e^{iq}+e^{-iq})$. Its eigenvalues are $e^{\pm\varepsilon_q}$ with
\begin{equation}
\cosh\varepsilon_q=\cosh2K\cosh2K^*-\cos q . \label{disp}
\end{equation}
An operator multiplied by $e^{\pm\varepsilon_q}$ under conjugation shifts the logarithm of an eigenvalue by $\pm\varepsilon_q$. The $2M$ operators form $M$ raising and $M$ lowering combinations. The exponents of $U_1$ and $U_2$ have zero trace, so the levels are centred on zero: the logarithms of the eigenvalues of $U_1U_2$ are $\frac12\sum_q(\pm\varepsilon_q)$, subject to the parity $P$.

\paragraph{The mode at $q=0$.} Let $S_0=ia_0b_0/M$, with $S_0^2=1$. The exponent of $U_1$ contains $K^*S_0$. That of $U_2$ contains $K\,ib_0a_0/M=-KS_0$. Together they give $e^{(K^*-K)S_0}$, so this mode has the signed energy $2(K^*-K)$.

For the others, $\cosh2K^*=\coth2K$ gives $cc_*=c^2/s=s+1/s\ge2$, so $\varepsilon_q>0$ whenever $q\ne0$. As $K\to0$ the leading state has every $X_j=1$, hence $P=+1$, with $S_0=+1$ and all other modes in their upper level. By continuity that assignment keeps $P=+1$ at every $K$, and each flipped mode reverses $P$.

For $P=+1$ the value $q=0$ is absent and all modes may be in their upper level. For $P=-1$ an odd number must be flipped, and flipping $S_0$ gives the largest eigenvalue. With $B=\frac M2\ln(2\sinh2K)$,
\begin{align}
\ln\Lambda_+&=B+\tfrac12\sum_{q\ \rm odd}\varepsilon_q,\\
\ln\Lambda_-&=B+\tfrac12\sum_{q\ \rm even,\ne0}\varepsilon_q-(K^*-K),
\end{align}
where odd and even refer to multiples of $\pi/M$.

\paragraph{Cost of an edge.} Now reverse the sign of the coupling $K$ on the closing bond of every row. Sites across this seam prefer to be unlike. If the strip would otherwise be in one phase, it must now contain an edge between dense and dilute regions running along its length. The reversal exchanges the two sets of wave numbers, so $P=+1$ now goes with even multiples. The matrix elements are positive, so the leading vector is positive and has $P=+1$. Its mode $S_0$ is $+1$:
\begin{equation}
\ln\Lambda_{\rm edge}=B+\tfrac12\sum_{q\ \rm even,\ne0}\varepsilon_q+(K^*-K).
\end{equation}
For $K\ne K^*$, $\varepsilon_q$ is a smooth periodic function of $q$. Sums over odd and even multiples, the latter including $\varepsilon_0=2|K-K^*|$, then become equal as $M\to\infty$. Hence
\begin{equation}
\ln\frac{\Lambda_+}{\Lambda_{\rm edge}}\to|K-K^*|+(K-K^*).
\end{equation}
This is $2(K-K^*)$ for $K>K^*$ and zero for $K<K^*$. The same argument gives $\ln(\Lambda_+/\Lambda_-)\to0$ for $K>K^*$ and $2(K^*-K)$ for $K<K^*$. The two leading levels merge in the regime where an edge costs free energy.

Diagonalization at $M=8$, for $K=0.30$ and $0.60$, reproduces the three logarithms to $3\times10^{-15}$.

Since $K^*=\frac12\ln\coth K$, the edge free energy per site length is
\begin{equation}
\sigma=2k_BT(K-K^*)=\frac w2-k_BT\ln\coth\frac{w}{4k_BT}. \label{edge}
\end{equation}
As $T\to0$ it tends to $w/2$: separating a dense layer breaks one bond per site length and creates two edges. Heating lowers $\sigma$ because the edge can wander: a sideways step of $h$ sites between successive rows costs $w|h|/2$, and the sum of its weights, $\sum_he^{-2K|h|}=\coth K$, gives just the subtracted term.

It vanishes at $K=K^*$. Then $\sinh^22K=1$, so $2K=\ln(1+\sqrt2)$, and
\begin{equation}
\boxed{k_BT_c=\frac{w}{2\ln(1+\sqrt2)}\simeq0.567\,w} \label{exact}
\end{equation}
Mean field is too high by $1/0.5673-1=76\%$ of the exact value.

A numerical estimate that does not use (\ref{disp}) comes from $M\ln(\Lambda_+/\Lambda_-)$. For large widths this grows with $M$ above $T_c$ and falls below it. The curves for widths 6 and 8, obtained by diagonalization, cross at $0.5687\,w$, which is 0.25\% above (\ref{exact}); for widths 8 and 10 the excess falls to 0.11\%, and for 10 and 12 to 0.06\%.

\subsection*{3. What mean field leaves out}

There are two bonds per site, so the bond-averaged neighbour correlation is
\begin{equation}
\langle ss'\rangle=\frac1{2M}\frac{d\ln\Lambda_+}{dK}.
\end{equation}
The prefactor contributes $\frac12\coth2K$, equal to $1/\sqrt2$ at $T_c$. The modes contribute nothing there: they depend on $K$ through $s+1/s$, whose derivative vanishes at $s=1$, while every $\varepsilon_q$ in $\Lambda_+$ is positive. Thus $\langle ss'\rangle=0.707$. At half coverage,
\begin{equation}
\langle n_in_j\rangle=\tfrac14(1+\langle ss'\rangle)=0.25+0.177 .
\end{equation}
Mean field has 0.25. In the uniform layer at $T_c$ an adatom thus has on average $4\times0.427/0.5=3.4$ neighbours, against 2 without correlations. The layer has energy $-2w\times0.427=-0.85w$ per site, against the mean-field $-0.50w$. Correlations also cost entropy, so the gain in free energy is smaller. At $T_c$, $\ln\Lambda_+/M$ tends to 0.930 for large $M$, against $\ln2=0.693$ without correlations. The free energy is therefore lower by $0.237\,k_BT_c=0.13w$ per site, and the entropy cost offsets the other $0.22w$ of the energy gained. Mean field misses this net gain, which the layer obtains without separating into phases, and so favours separation too strongly.

To test the explanation, restore correlations between neighbours but ignore closed loops of bonds (the Bethe approximation). A neighbour $s'$ that feels a field $h$, in units of $k_BT$, acts on $s$ through
\begin{equation}
\sum_{s'}e^{Kss'+hs'}=2\cosh(Ks+h)\propto e^{us}.
\end{equation}
Taking the ratio for $s=\pm1$,
\begin{equation}
e^{2u}=\frac{\cosh(h+K)}{\cosh(h-K)}\quad\Rightarrow\quad\tanh u=\tanh K\tanh h .
\end{equation}
The neighbour has three further neighbours, so $h=3u$. For small $u$ this reads $u=3u\tanh K$, and a non-zero solution appears when $3\tanh K=1$. Then $K=\frac12\ln2$ and
\begin{equation}
k_BT_{\rm Bethe}=\frac{w}{2\ln2}\simeq0.721\,w .
\end{equation}
The excess over the exact value falls from 76\% to 27\%. Loop-free correlations thus remove 64\% of the mean-field error measured in $T_c$, or 51\% measured in $K$. They restore only part of the neighbour correlation: at the exact $T_c$ the uniform Bethe layer has $\langle ss'\rangle=\tanh K=0.414$ against 0.707, and gains $2\ln\cosh K=0.188$ of the $0.237\,k_BT_c$. The rest comes from closed loops of bonds.

\subsection*{4. Far below the transition}

On the coexistence line an isolated adatom has weight $e^{\mu/k_BT}=e^{-2w/k_BT}$. An adjacent pair has weight $e^{(2\mu+w)/k_BT}=e^{-3w/k_BT}$. There are two pair orientations per site and two adatoms in each pair, so the dilute coverage is
\begin{equation}
\theta_{\rm g}=e^{-2w/k_BT}+4e^{-3w/k_BT}+O(e^{-4w/k_BT}). \label{gas}
\end{equation}
For small $\theta$, (\ref{binodal}) gives the same first term. The mean-field correction to it is of relative order $(w/k_BT)e^{-2w/k_BT}$, so the pair term is absent. Mean field therefore gives the leading dilute coverage correctly at low temperature, although its condensation temperature is far off.

\subsection*{5. Copper on Cu(001)}

With $w=0.30$ eV, $w/k_B=3481$ K. The two condensation temperatures are
\begin{align}
T_{\rm MF}&=3481\ {\rm K}\quad(0.30\ {\rm eV}),\\
T_c&=0.5673\times3481\ {\rm K}=1975\ {\rm K}\quad(0.17\ {\rm eV}).
\end{align}
They differ by about 1500 K, but both exceed the melting point of copper, roughly 1400 K. Neither is an observable transition of the solid surface. Within the model, the layer can separate into islands and gas at every temperature at which the crystal is solid, and mean field reaches the same verdict.

The verdict would change for a weaker attraction. The value of $w$ that places the transition at 1400 K is 0.121 eV in mean field and 0.213 eV in the exact result. For $w$ between these values, mean field predicts that coexistence survives up to 1400 K, while the exact solution ends it at a lower temperature.

At the 600 K anneal, $w/k_BT=5.802$. Equation (\ref{gas}) gives
\begin{equation}
\theta_{\rm g}\simeq9.125\times10^{-6}+0.110\times10^{-6}=9.235\times10^{-6}.
\end{equation}
The coverage can also be read from the strip. When $\Lambda_+$ and $\Lambda_-$ merge, the sum and difference of their normalized eigenvectors describe the two phases, with mean spins $\pm\langle+|Z_j|-\rangle$. Width 8 gives $9.236\times10^{-6}$; mean field gives $9.127\times10^{-6}$, about 1\% lower. At 1300 K a strip of width 10 gives 0.0066 and mean field 0.0050, now 25\% below the strip value. The error grows as clusters become common in the gas.

The edge free energy at 600 K follows from (\ref{edge}):
\begin{equation}
\sigma=0.1500-0.0057=0.144\ {\rm eV\ per\ site},\qquad
\frac{0.1443}{0.256}=0.56\ {\rm eV/nm}.
\end{equation}
Thermal wandering removes only 4\% of the zero-temperature value.

For a real seed layer these numbers describe equilibrium on a flat Cu(001) terrace only. Seed films grown on a barrier are polycrystalline and often (111)-textured. On such a triangular lattice $k_BT_c=0.910\,w$, the ratio $T_{\rm MF}/T_c$ is 1.65, and the leading dilute coverage $e^{-3w/k_BT}$ would be $3\times10^{-8}$ at 600 K for the same $w$. Agglomeration of the film on the barrier lies outside the model. What follows refers to Cu(001). If the adatom coverage exceeds about $10^{-5}$ at 600 K, the model favours islands. This threshold is only as good as the rough $w$: a change of 0.05 eV in $w$ moves it about sevenfold, down for a stronger attraction and up for a weaker one. How soon they form, and how many, depends on the deposition flux and on diffusion, which are not treated. Steps already present on a real surface are also left out. They exchange adatoms with the terraces, so excess adatoms may join a step instead of forming an island. The following omissions can be sized.

\begin{itemize}
\item \emph{Second neighbours.} An assumed attraction of 0.03 eV between diagonal neighbours raises the crossing temperature of widths 6 and 8 by 14\%, which would move $T_c$ to about 2250 K. Mean field, with four such neighbours, rises by $0.03/0.30=10\%$. Both temperatures stay above melting. The dilute coverage at 600 K is more sensitive: the same attraction lowers it about threefold, to $2.9\times10^{-6}$. It also raises the edge free energy at 600 K by about 20\%, to 0.174 eV per site or 0.68 eV/nm.
\item \emph{Evaporation.} With a rough energy of 3.5 eV and attempt rate $10^{13}$ s$^{-1}$, the evaporation time is of order $10^{16}$ s at 600 K and of the order of seconds at 1300 K. This energy is meant for an atom leaving a kink in an island edge. An isolated adatom, which lacks the two lateral bonds and is bound less strongly by $2w$, leaves after about $10^{11}$ s at 600 K and 0.02 s at 1300 K. Loss by evaporation is therefore negligible during the anneal. Near melting these rough inputs understate the loss: the vapour pressure of copper at 1300 K, roughly 0.02 Pa, corresponds to a monolayer lost in about 0.1 s. Evaporation can then be neglected only for times well below that, unless a flux replaces it.
\item \emph{Second layer.} If an adatom on top of an island is bound like one on the terrace, its equilibrium coverage there is again of order $10^{-5}$ at 600 K. At 1300 K it approaches a percent, and the restriction to one layer becomes less secure.
\end{itemize}

Many-atom forces, vibrations and roughening of the substrate are not sized here. They make the value 1975 K a property of the lattice model rather than a prediction for copper. The ratio $T_{\rm MF}/T_c=1.76$ does not depend on $w$, but it does require a square lattice with nearest-neighbour pair attraction alone. The numerical output below lists the values used.

\section*{Calculated quantities}
\begin{verbatim}
Mean-field k_B T/w: 1.0000
All-pairs gas, counted, k_B T/w: 1.0001
Bethe k_B T/w: 0.7213
Exact k_B T_c/w: 0.5673
Exact critical coupling K: 0.4407
Gap crossing, widths 6 and 8, k_B T/w: 0.5687
Mean-field excess over exact: 76.3 %
Bethe excess over exact: 27.2 %
Largest error of log levels: 2.7e-15
Neighbour correlation <ss> at T_c: 0.7071
<nn> - 1/4 at T_c: 0.1768
Input attraction w (rough): 0.30 eV
Input site spacing (rough): 0.256 nm
Input melting point (rough): 1400 K
w/k_B: 3481 K
Mean-field condensation temperature: 3481 K
Exact condensation temperature: 1975 K
Difference: 1506 K
w placing mean-field T at melting: 0.121 eV
w placing exact T_c at melting: 0.213 eV
Anneal temperature: 600 K
w/(k_B T) at anneal: 5.802
Leading dilute coverage at anneal: 9.125e-06
Two-term dilute coverage at anneal: 9.235e-06
Strip dilute coverage at anneal: 9.236e-06
Mean-field dilute coverage at anneal: 9.127e-06
Edge energy per site at anneal: 0.1443 eV
Edge energy per length at anneal: 0.564 eV/nm
Hot comparison temperature: 1300 K
Strip dilute coverage when hot: 0.00657
Mean-field dilute coverage when hot: 0.00495
Mean-field/strip coverage when hot: 0.754
Assumed second-neighbour attraction: 0.03 eV
Its numerical shift of T_c: 13.8 %
Its mean-field shift of T: 10.0 %
T_c with numerical shift applied: 2248 K
Input evaporation energy (rough): 3.5 eV
Input attempt rate (rough): 1e+13 1/s
Evaporation time at anneal: 2.5e+16 s
Evaporation time when hot: 3.7e+00 s
\end{verbatim}
